First-order response of the reflection amplitude to a buried index change

Conventions. The stack is laterally uniform, linear, isotropic and nonmagnetic, with a bounded, piecewise continuous relative permittivity ε(z). Depth z runs from the top surface into the stack. The ambient (z < 0) has a real permittivity εₐ > 0, and the substrate (z > d) has a constant permittivity ε₂. The time factor is exp(−iωt), and the media are passive, Im ε ≥ 0. An s-polarised plane wave of vacuum wavelength λ arrives at an angle θ < π/2 from the normal, and k₀ = 2π/λ. A prime means d/dz and a star means complex conjugation.

Problem 1. Which field is meant by "the unperturbed field"?

Find its equation and its boundary conditions for unit incident amplitude.

Solution. Let the electric field point along y and equal E(z) exp(ikₓx − iωt), with kₓ = k₀√εₐ sin θ. This field has no divergence, so Maxwell's equations reduce to

E″ + q²E = 0, with q(z)² = k₀²ε(z) − kₓ². (1)

The tangential electric and magnetic fields are continuous, and therefore so are E and E′. Outside the stack,

E = exp(iq₀z) + r exp(−iq₀z) for z < 0,
E = t exp[iq₂(z − d)] for z > d. (2)

Here q₀ = k₀√εₐ cos θ is positive, and q₂ is the root with Re q₂ ≥ 0 and Im q₂ ≥ 0, so that the substrate wave travels or decays downward. Thus E is the whole field of the stack, with all its multiple reflections. The phase of the reflection amplitude r refers to the plane z = 0.

Problem 2. How does a change at depth reach the ambient, and why is there no complex conjugate?

Change the permittivity by δε(z) within 0 ≤ z ≤ d. Call the new field F, again with unit incident amplitude, and the new reflection amplitude r + Δr. Express Δr as an integral without assuming that δε is small.

Solution. The new field obeys F″ + q²F = −k₀²δε F. Form W = EF′ − FE′, which is continuous at every interface. In its derivative the terms with q² cancel:

W′ = EF″ − FE″ = −k₀²δε EF. (3)

In the substrate E and F are multiples of the same exponential, so W = 0. In the ambient, inserting (2) makes the terms with exp(±2iq₀z) cancel and leaves W = −2iq₀Δr. Integrating (3) from 0 to d gives 0 + 2iq₀Δr = −k₀² ∫ δε EF dz. Since −1/i = i,

Δr = [ik₀²/(2q₀)] ∫ δε(z) E(z) F(z) dz. (4)

Using E* in place of E would spoil both cancellations. A term proportional to Im ε would remain in (3), and W in the substrate would be 2i(Re q₂)E*F.

Problem 3. What has to be small?

Show that F may be replaced by E in (4) to first order, and bound the remainder.

Solution. Let v(z) be the solution of (1) that equals exp(−iq₀z) in the ambient. By (1) the combination vE′ − Ev′ is constant, and the ambient gives it the value 2iq₀. Define

G(z, ξ) = [i/(2q₀)] v(z) E(ξ) for z ≤ ξ,
G(z, ξ) = [i/(2q₀)] v(ξ) E(z) for z ≥ ξ.

As a function of z, G is continuous, solves (1) away from ξ, and is outgoing on both sides. Its slope jumps at ξ by [i/(2q₀)] · 2iq₀ = −1. The difference u = F − E is also outgoing on both sides and obeys u″ + q²u = −k₀²δε F. Hence

u(z) = k₀² ∫ G(z, ξ) δε(ξ) F(ξ) dξ.

No outgoing solution of (1) can be added, because it would have to be a multiple of both v and E, which are independent.

Let M and V be upper bounds of |E| and |v| over the region where δε ≠ 0, and put

κ = [k₀²/(2q₀)] ∫ |δε| dz, η = κMV.

In that region max|u| ≤ η(M + max|u|), so for η < 1 we have max|u| ≤ ηM/(1 − η). Inserting F = E + u in (4) splits Δr into the first-order response

δr = [ik₀²/(2q₀)] ∫ δε(z) E(z)² dz (5)

and a remainder that satisfies

|Δr − δr| ≤ κM²η/(1 − η). (6)

The remainder is of second order in κ. The small quantity is the integrated change, so (5) covers a thin layer of strong contrast as well as a thick layer of weak contrast. For a small change δn of the index n, insert δε = 2nδn.

In a uniform medium E² = exp(2iq₀z). The square therefore carries the phase of the round trip to depth z, which |E|² = 1 would lose.

Problem 4. What does the integral give for a zone inside a film?

A uniform film of permittivity ε₁ and normal wavenumber q₁ fills 0 < z < d. Take δε constant over a zone of width w centred at depth ζ, with w/2 ≤ ζ ≤ d − w/2, and zero elsewhere. Find δr, M and V.

Solution. Write the field in the film as E = A[exp(iq₁z) + ρ exp(−iq₁z)], and define rₘₙ = (qₘ − qₙ)/(qₘ + qₙ). Continuity at z = d requires the ratio of upward to downward wave there to be r₁₂, so ρ = r₁₂ exp(2iq₁d). Continuity at z = 0 gives 1 + r = A(1 + ρ) and q₀(1 − r) = q₁A(1 − ρ). The solution is

A = (1 + r₀₁)/(1 + r₀₁ρ), r = (r₀₁ + ρ)/(1 + r₀₁ρ). (7)

Now E² = A²[2ρ + exp(2iq₁z) + ρ² exp(−2iq₁z)]. The average of exp(±2iq₁z) over the zone is S exp(±2iq₁ζ), with S = sin(q₁w)/(q₁w). With K = k₀²δε w/(2q₀), equation (5) becomes

δr = iKA² {2ρ + S[exp(2iq₁ζ) + ρ² exp(−2iq₁ζ)]}. (8)

The term 2ρ is the product of the downward and upward waves and does not depend on depth. The other two terms are the squares of these waves and carry the depth. As q₁w tends to zero, S tends to 1, and contrast and width then enter through their product δε w.

In the film v = cos(q₁z) − i(q₀/q₁) sin(q₁z). For real q₁ ≥ q₀ we may therefore take

V = 1, M = |A|(1 + |ρ|). (9)

Problem 5. Are the sign and the factor 1/2 right?

Let the film and the substrate be the same medium, and change ε₁ by δε throughout 0 < z < d. Compare (5) with the Fresnel coefficients.

Solution. Here ρ = 0 and A = 2q₀/(q₀ + q₁). The integral of exp(2iq₁z) is [exp(2iq₁d) − 1]/(2iq₁). With δq₁ = k₀²δε/(2q₁), which follows from (1), equation (5) gives

δr = [2q₀δq₁/(q₀ + q₁)²] [exp(2iq₁d) − 1].

In the Fresnel description the top coefficient r₀₁ changes by −2q₀δq₁/(q₀ + q₁)², which is the term with −1. The new interface at z = d reflects with amplitude δq₁/(2q₁) to first order. Its echo crosses the top surface twice, which supplies the factor 1 − r₀₁² = 4q₀q₁/(q₀ + q₁)², and it gains the phase factor exp(2iq₁d). The product of these three is the other term, so sign and factor agree.

Problem 6. Does a larger permittivity mean a larger reflectance?

Find the first-order change of R = |r|² for the zone of Problem 4, with q₁ and δε real.

Solution. The full change is ΔR = 2 Re(r*Δr) + |Δr|², whose first-order part is δR = 2 Re(r*δr). Put B = ir*A² and C = B + (Bρ²)*. A number and its conjugate have the same real part, so the two depth-dependent terms of (8) combine into one cosine:

δR = 2[2 Re(Bρ) + S|C| cos(2q₁ζ + arg C)]K. (10)

The response is a constant plus an oscillation in ζ of period π/q₁. If |2 Re(Bρ)| < |SC|, it changes sign at the depths that satisfy

cos(2q₁ζ + arg C) = −2 Re(Bρ)/(S|C|), (11)

as far as these lie in the allowed range of ζ. At such a blind depth, and for r ≠ 0, the ratio δr/r has no real part. To first order the zone then turns the phase of r by Im(δr/r) and leaves R unchanged.

Problem 7. A densified zone in porous SiCOH at 400 nm

Model the porous SiCOH as a skeleton of permittivity εₛ with empty pores of volume fraction p, and assume the Lorentz–Lorenz mixing rule

(ε − 1)/(ε + 2) = (1 − p)(εₛ − 1)/(εₛ + 2).

The following parameters are all assumed, and the results belong to this model. The skeleton has εₛ = 2.25. The film has porosity p₁ = 0.3 and thickness d = 250 nm, and the substrate has ε₂ = 30 + 4i. In a zone of width w = 10 nm, added skeleton material lowers the porosity to p₃ = 0.2 at fixed film thickness.

Light of wavelength λ = 400 nm arrives from vacuum at θ = 60°. Find δr and δR at several depths, bound the error, and locate the blind depths.

Solution. The mixing rule gives ε₁ = 1.778 in the film and ε₃ = 1.923 in the zone, so δε = 0.145. The normal wavenumbers are q₀ = 0.00785 nm⁻¹ and q₁ = 0.0159 nm⁻¹. Equation (7) gives Re r = −0.3998 and Im r = −0.6066, so R = 0.5279. The zone has K = 0.0228 and S = 0.9958.

Since q₁ is real and exceeds q₀, (9) applies and gives M = 1.12. Here κ = K, so η = 0.0255. By (6), the error of δr is at most 7.5 × 10⁻⁴ at every allowed depth.

For comparison, r + Δr follows without expansion in δε by applying the second formula of (7) at each interface in turn. Start at the substrate and work upward, multiplying the amplitude ratio by exp(2iqℓ) across each layer of thickness ℓ and normal wavenumber q. In the table, δr and δR come from (8) and (10), while Δr and ΔR come from this recursion.

ζ (nm) | Re δr | Im δr | abs(Δr − δr) | δR | ΔR
25 | 0.00585 | 0.00239 | 6.9 × 10⁻⁵ | -0.00758 | -0.00764
80 | 0.00248 | -0.00504 | 3.7 × 10⁻⁵ | 0.00413 | 0.00411
130 | 0.02247 | -0.01141 | 3.9 × 10⁻⁴ | -0.00412 | -0.00404
180 | 0.02316 | -0.00368 | 5.2 × 10⁻⁴ | -0.01406 | -0.01423

All four errors lie below the bound. The same zone raises the reflectance at ζ = 80 nm and lowers it at the other three depths.

In (10) the constant part is −0.00495 and the oscillation has amplitude 0.00913 and period 197 nm. The amplitude exceeds the magnitude of the constant, and (11) has two solutions in the allowed range, ζ = 52.2 nm and ζ = 115 nm. There the zone turns the phase of r by −0.0013 rad and 0.027 rad, respectively.

Problem 8. What if the zone forms by collapse, with no material added?

Keep the model of Problem 7, but conserve the skeleton volume. Find δR for the zone at ζ = 25 nm, measured from the original surface.

Solution. A zone of width w and porosity p₃ holds the skeleton of an original slab of width w(1 − p₃)/(1 − p₁). The film therefore loses the thickness

h = w(p₁ − p₃)/(1 − p₁) = 1.43 nm.

Keep the substrate and the reference plane z = 0 fixed. The surface retreats to z = h, which is a second permittivity change, 1 − ε₁ = −0.778, over 0 < z < h. The two changes together have η = 0.0450, so the condition of Problem 3 is met.

Equation (5) is linear in δε, and the two responses add. The surface term follows from (8) and (10) with width h, centre h/2 and contrast 1 − ε₁. It contributes 0.00992 to δR, and the zone contributes -0.00758 as before. The sum is δR = 0.00234, and the recursion for the collapsed stack gives ΔR = 0.00230.

At this depth the model zone lowers the reflectance when it forms by added material, and raises it when it forms by collapse.